\section*{Reversibility, stability and energy drift of Kolafa's ASPC predictor-corrector, part 2}

In first-principles molecular dynamics the nuclear force depends on an electronic variable $\mu$, ideally the fixed point $\mu^*$ of a self-consistent-field map $M$. Kolafa's always stable predictor-corrector (ASPC) applies $M$ once per step; $t$ counts steps of length $h$:
\begin{equation}
\mu^p_t=\sum_{j=1}^{n}B_j\,\mu_{t-j},\qquad \mu_t=\omega M(\mu^p_t)+(1-\omega)\mu^p_t .
\label{scheme}
\end{equation}
Here $n=K+2$, $K\ge0$, $N=\binom{2n-2}{n-1}$ and
\begin{equation}
B_j=\frac{(-1)^{j+1}j}{N}\binom{2n}{n-j},\qquad \omega=\frac{K+2}{2K+3}.
\label{result}
\end{equation}

**Moment route.** With $S_m=\sum_jB_jj^m$, Taylor expansion on the exact path gives the predictor's time-odd error $\delta_{\rm odd}$; the even error is $O(h^2)$:
\begin{equation}
S_{2K+3}=(-1)^{K+1}(2K+3)!\,\frac nN,\qquad
\delta_{\rm odd}=(-1)^K\frac nN\,h^{2K+3}\mu^{*(2K+3)}+\dots
\label{dodd}
\end{equation}
\begin{equation}
S_2=n^2-\frac{n(n-1)(2n-1)}{2n-3}=-\frac{n}{2n-3}=-\frac{K+2}{2K+1}.
\label{S2}
\end{equation}

**Frequency route.** A Jacobian eigenvalue $\lambda$ of $M$ gives $\xi=1-\omega(1-\lambda)$. For $\mu^*_t=e^{i\theta t}$, $\theta=\Omega h$, the response is $\mu_t=T\mu^*_t$:
\begin{equation}
T=\frac{1-\xi}{1-\xi P},\quad P=\sum_jB_je^{-ij\theta},\quad
{\rm Im}\,T=-\frac{\xi(1-\xi)\,\sigma}{|1-\xi P|^2},\quad \sigma=\sum_jB_j\sin j\theta .
\label{T}
\end{equation}
\begin{equation}
{\rm Re}\,T-1\approx\frac{\xi}{1-\xi}\frac{K+2}{2(2K+1)}\theta^2,\qquad
{\rm Im}\,T\approx-\frac{\xi}{1-\xi}\frac nN\theta^{2K+3},
\label{lead}
\end{equation}
valid when $\theta\ll1$ and $\xi|S_2|\theta^2/2\ll1-\xi$; a weakly damped resonance appears as $\xi\to1$.

**Stability.** Disturbances $z^t$ obey $\phi(z)=1-\xi\sum_jB_jz^{-j}=0$. The first route's triangle bound, from $\sum_j|B_j|=2K+3$, gives decay for $|\xi|<1/(2K+3)$; for $\xi<-1/(2K+3)$, $\phi$ changes sign below $z=-1$, giving growth. The second route's crossing argument (roots reach $|z|=1$ only where $\xi P=1$) proves stability for real $-1/(2K+3)<\xi<1$. All real $\lambda\in(-1,1)$ are stable exactly when
\begin{equation}
1-2\omega\ge-\frac1{2K+3},\qquad\text{that is}\qquad \omega\le\frac{K+2}{2K+3}.
\label{bound}
\end{equation}

The control is the three-point polynomial predictor $(3,-3,1)$. Units are stated with each example.

\section{From phase lag to energy drift}

Let a unit mass feel the force $-\Omega_0^2x+c\mu$ with $\mu^*=x$, so that the converged frequency is $\Omega^2=\Omega_0^2-c$. The Verlet step $x_{t+1}-2x_t+x_{t-1}=h^2(-\Omega_0^2x_t+c\mu_t)$ with $x_t=z^t$, $z=e^{s+i\theta}$, gives $2\cosh(s+i\theta)-2=h^2(-\Omega_0^2+cT)$. Its imaginary part is $2\sinh s\,\sin\theta=ch^2\,{\rm Im}\,T$. Evaluating $T$ at $s=0$ drops a term $ch^2s\,\partial_\theta{\rm Re}\,T=O(h^2s\theta)$, of relative order $h^2$ against $2s\theta$. The energy scales as $|z|^{2t}$, so its rate per unit time is $2s/h=ch\,{\rm Im}\,T/\theta$, and with \eqref{lead} and $\theta\approx\Omega h$
\begin{equation}
\frac{d\ln E}{d\tau}=-\frac{c\,\xi}{1-\xi}\,\frac nN\,\Omega^{2K+2}h^{2K+3},
\label{drift}
\end{equation}
to leading order, $\tau$ being physical time. For $c>0$ the mode cools if $\xi>0$ and heats if $\xi<0$. With $\Omega=1$, $c=0.5$, $h=0.02$, $\xi=0.4$, $K=0$ in model units, \eqref{drift} is $-0.5\,(0.4/0.6)(0.02)^3=-2.6667\times10^{-6}$; the eigenvalue of the exact step matrix gives $-2.6674\times10^{-6}$, and $\xi=-0.05$ gives $+1.905\times10^{-7}$. With three history points the drift exponent is $2.998$ for the polynomial predictor and $5.000$ for $K=1$.

For a nonlinear map that depends on the geometry $x(\tau)$, write \eqref{scheme} as $\mu=\Phi(x,\hat P\mu)$ with $\hat P=\sum_jB_je^{-jh\partial_\tau}=\hat P_e+\hat P_o$, split by parity in $\partial_\tau$, and assume a smooth solution as a formal series in $h$. The equation with $\hat P_e$ alone is unchanged by $\tau\to-\tau$, and its series solution $\mu_e=\mu^*+O(h^2)$ is reversible. Put $\mu=\mu_e+\epsilon$ and linearise in $\epsilon$: $\epsilon=\Xi(\hat P_e\epsilon+\hat P_o\mu_e)$, with $\Xi=1-\omega(1-\Lambda)$ and $\Lambda(\tau)$ the Jacobian of $M$. At leading order $\hat P_e\to1$ and $\hat P_o\mu_e\to\delta_{\rm odd}$, so
\begin{equation}
\epsilon=(1-\Xi)^{-1}\Xi\,\delta_{\rm odd}\,[1+O(h^2)] .
\label{eps}
\end{equation}

\section{What each route assumes}

The moment route uses only a smooth path and Taylor's theorem. It needs neither a linear map nor a real spectrum to give the $B_j$ and \eqref{dodd}, and so it extends to \eqref{eps}. That extension is asymptotic: it presumes that the iteration settles on the smooth solution. Its triangle bound survives complex and time-dependent $\xi$ but covers only $|\xi|<1/(2K+3)$.

The frequency route assumes a linear map with constant $\xi$, and real $\xi$ for \eqref{T} and for the crossing argument. In return it is exact in $\theta$, shows the resonance that limits the expansion, and alone proves stability for $1/(2K+3)\le\xi<1$. For a matrix Jacobian that proof applies eigenvalue by eigenvalue at frozen geometry; it does not exclude parametric excitation of weakly damped roots by a varying $\Lambda$. It also shows that \eqref{bound} is necessary: a larger $\omega$ brings $\xi=-1/(2K+3)$ into the range, where a root at $-1$ keeps a disturbance from decaying. The sign change of $\phi$ in the first route adds that disturbances grow for every $\xi<-1/(2K+3)$.

\section{NaCl at the restricted Hartree-Fock level}

Let $\mu=D$ be the closed-shell density matrix in the L\"owdin orthonormal basis at bond length $R$, treated as a vector with $A\cdot B={\rm tr}\,AB$. The energy is $E=h_1\cdot D+\tfrac12D\cdot GD+V_{nn}$, with core Hamiltonian $h_1$, symmetric Coulomb-exchange kernel $G$ and nuclear repulsion $V_{nn}$. $M$ is one Roothaan step: build $F=h_1+GD$, diagonalise, fill the lowest orbitals. First-order perturbation theory, $\delta c_i=\sum_ac_a\,\delta F_{ai}/(\varepsilon_i-\varepsilon_a)$, gives $\delta D_{ai}=\delta D_{ia}=-2\,\delta F_{ai}/(\varepsilon_a-\varepsilon_i)$ for occupied $i$ and virtual $a$, and zero in the other blocks. Call this map $\chi$; it is symmetric and negative definite on the occupied-virtual (ov) space. Then $\Lambda=\chi G$, whose nonzero eigenvalues are those of the symmetric matrix $-|\chi|^{1/2}G|\chi|^{1/2}$. The spectrum is real, as the stability proof requires.

The force is taken as $f=-\partial E/\partial R$ at fixed $D$. At $D^*$ it is the exact force, since $E$ is stationary under the ov change that $D^*$ undergoes. An error $\epsilon$ changes it by $-F'\cdot\epsilon$, with $F'=h_1'+G'D^*$ and primes for $\partial/\partial R$. On the prescribed path $R=R_0+A\cos\Omega\tau$, the converged force and the reversible error are even in $\tau$ while $\dot R$ is odd, so they do no net work, and the work per cycle is $W=-\oint F'\cdot\epsilon\,\dot R\,d\tau$ with $\epsilon$ from \eqref{eps}. This is the path formula.

For small $A$, $D^*$ oscillates as $dA\cos\Omega\tau$ with $d=dD^*/dR$. Differentiating the fixed-point condition gives $d=\chi(F'+Gd)$, so the ov part of $F'$ is $\chi^{-1}(1-\Lambda)d$. By \eqref{dodd}, $\delta_{\rm odd}=\sigma A\,d\sin\Omega\tau$ with $\sigma\approx(n/N)\theta^{2K+3}$. On the ov space, which $\Xi$ preserves, $\chi^{-1}(1-\Lambda)=\chi^{-1}-G$ is symmetric and may act to the right, and $1-\Xi=\omega(1-\Lambda)$ cancels it:
\begin{equation}
-F'\cdot\epsilon=\kappa\sigma A\sin\Omega\tau,\qquad \kappa=\frac1\omega\,d\cdot(-\chi^{-1})\Xi\,d=\sum_k\frac{\xi_k}{\omega}|d_k|^2 ,
\end{equation}
where $d_k$ are components along eigenvectors of $\Lambda$ orthonormal in the positive metric $-\chi^{-1}$. With $\dot R=-A\Omega\sin\Omega\tau$ and $\oint\Omega\sin^2\Omega\tau\,d\tau=\pi$,
\begin{equation}
W=-\pi A^2\kappa\,\frac nN\,\theta^{2K+3}.
\label{W}
\end{equation}
The force error opposes $\dot R$ when all $\xi_k>0$: it is a friction.

For NaCl at RHF/STO-3G the calculation gives $R_0=4.1967$ bohr, force constant $k=0.14881$ Ha/bohr$^2$, reduced mass $13.9458$ u, wavenumber $531.0$ cm$^{-1}$ and period $62.82$ fs; apart from the mass, which is formed from isotope-averaged atomic masses, these and all NaCl values below belong to the minimal-basis model and are not converged in the basis. With def2-SVP and 6-31+G*, $R_0$ becomes $4.46$ and $4.55$ bohr, $k$ $0.078$ and $0.065$ Ha/bohr$^2$, and the wavenumber $385$ and $350$ cm$^{-1}$; at equilibrium $\lambda$ spans $[-0.34,0.49]$ and $[-0.37,0.49]$, and $\kappa$ for $K=0$ is $0.17$ and $0.23$ Ha/bohr$^2$. All $\xi$ stay positive, so the sign of the drift is unchanged, but the fractional loss per cycle at fixed $\theta$, proportional to $\kappa/k$, is about $4$ and $7$ times the STO-3G value. With $A=0.05$ bohr, $E_{\rm vib}=\tfrac12(0.14881)(0.05)^2=1.860\times10^{-4}$ Ha. At the centre and the two ends of the path $\lambda$ lies in $[-0.2185,0.3579]$. For $K=0$ this gives $\xi_{\min}=1-0.6667\times1.2185=0.1877$ and $\xi_{\max}=0.5719$; for $K=1,2$ also all $\xi>0$, so cooling is expected and found. Without mixing, $\omega=1$ and $\xi=\lambda$, the value $-0.2185$ would lie below $-1/5$, so $K=1$ would be unstable at that frozen geometry.

For $K=0$, $\kappa=0.076933$ Ha/bohr$^2$ and $n/N=1$, so \eqref{W} gives $W/\theta^3=-\pi(0.05)^2(0.076933)=-6.0423\times10^{-4}$ Ha; the path formula gives $-6.0545\times10^{-4}$ Ha. At 40 steps per period ($h=1.570$ fs), $\theta=2\pi/40$ and $\theta^3=3.876\times10^{-3}$, so the path formula predicts $-2.347\times10^{-6}$ Ha per cycle. Running the nonlinear scheme gives $-2.428\times10^{-6}$ Ha, a ratio of $1.0345$. Dividing by $0.06282$ ps gives $-3.86\times10^{-5}$ Ha/ps, or $-1.05$ meV/ps. The computed work per cycle at 40 and 80 steps ($h=0.785$ fs) is
\begin{align*}
K=0:&\quad -2.428\times10^{-6},\ -2.958\times10^{-7}\ {\rm Ha}, &&\text{exponent }3.04,\\
K=1:&\quad -3.714\times10^{-8},\ -1.145\times10^{-9}\ {\rm Ha}, &&\text{exponent }5.02,\\
K=2:&\quad -4.105\times10^{-10},\ -3.175\times10^{-12}\ {\rm Ha}, &&\text{exponent }7.01 .
\end{align*}
At 40 steps the drifts for $K=1$ and $2$ are $-1.61\times10^{-2}$ and $-1.78\times10^{-4}$ meV/ps. The excess over the path formula falls about fourfold on halving $h$ (from $3.45\%$ to $0.86\%$ of the prediction for $K=0$), as the relative $O(h^2)$ remainder in \eqref{eps} implies, and removing it by extrapolation, $(4\times1.0086-1.0345)/3$, returns unity to the rounding of these figures; the printed extrapolated ratios are $0.9999$, $0.9998$, $0.9998$.

The density itself barely improves. At 40 steps the largest element of $D-D^*$ is $1.29\times10^{-4}$, $8.2\times10^{-5}$, $7.1\times10^{-5}$ for $K=0,1,2$, with exponents $2.02$, $2.04$, $2.03$, as \eqref{S2} and \eqref{lead} require, while $|W|$ falls by a factor of about $5900$.

The friction constant rises with $K$, to $0.096399$ and $0.10613$ Ha/bohr$^2$. This follows from $\xi_k/\omega=1/\omega-(1-\lambda_k)$, which makes $\kappa$ linear in $1/\omega=3/2,\,5/3,\,7/4$ with positive slope $\sum_k|d_k|^2$. The printed values give $0.019466/(1/6)=0.1168$ and $0.00973/(1/12)=0.1168$ Ha/bohr$^2$. The path formula exceeds \eqref{W} by $0.2\%$, $0.8\%$ and $3.0\%$ of the latter. The second harmonic of $D^*$ enters $\delta_{\rm odd}$ with a weight $2^{2K+3}$, which grows fourfold per unit of $K$; its separately computed contribution is $0.19\%$, $0.74\%$ and $2.97\%$ of \eqref{W} for $K=0,1,2$, nearly all of the excess. The weight shows only that, in the leading-order formula, a harmonic counts more heavily relative to the fundamental as $K$ grows.

A free velocity-Verlet run with $K=0$ and the 40-step $h$, monitoring kinetic plus converged potential energy, loses $d\ln E=-1.280\times10^{-2}$ per 40 steps (one period of the converged motion), against $W/E_{\rm vib}=-2.4276\times10^{-6}/1.8601\times10^{-4}=-1.305\times10^{-2}$. The two differ by $2\%$ of the latter, within the $10\%$ the test allows. A difference of this size is expected even at small amplitude. With $x=R-R_0$ and $S_2=-2$, the reversible force error is $-\kappa h^2\ddot x$, which acts as an added mass $\kappa h^2$, a fraction $\kappa\theta^2/k\approx1.3\%$ of the reduced mass. The damping rate per unit time varies as the inverse square of the mass, so the loss per 40 steps falls by about $2.5\%$; the Verlet step's own corrections, $\theta^2/4$ in relative terms, give back about $0.6\%$. The numerical check that accompanies this text asserts the coefficients and moments exactly and the critical $\omega$ to $10^{-9}$. It asserts the model rates within $1\%$ of \eqref{drift}, the NaCl exponents within $0.4$ (work) and $0.3$ (density) of their predicted values, the extrapolated ratios within $4\%$ of unity, and \eqref{W} within $5\%$ of the path formula for $K=0$ only. The other model and STO-3G numbers are printed or follow from printed values by arithmetic, except the second-harmonic contributions, which come from a separate calculation.

\section*{Values computed for the example and the checks}
\begin{verbatim}
K=0 B=['2', '-1'] S2=-2 S_3=-6 n/N=1.00000
K=1 B=['5/2', '-2', '1/2'] S2=-1 S_5=60 n/N=0.50000
K=2 B=['14/5', '-14/5', '6/5', '-1/5'] S2=-4/5 S_7=-1008 n/N=0.20000
K=3 B=['3', '-24/7', '27/14', '-4/7', '1/14'] S2=-5/7 S_9=25920 n/N=0.07143
K=0 critical omega (roots)=0.66666667; 1-radius at lam=0.99: 3.339e-03
K=1 critical omega (roots)=0.60000000; 1-radius at lam=0.99: 6.953e-05
K=2 critical omega (roots)=0.57142857; 1-radius at lam=0.99: 7.152e-07
K=3 critical omega (roots)=0.55555556; 1-radius at lam=0.99: 5.767e-09
K=4 critical omega (roots)=0.54545455; 1-radius at lam=0.99: 4.133e-11
complex lam=0.9exp(0.2i), K=1: spectral radius 1.2579
polynomial predictor (3,-3,1): unstable above xi=0.500000
xi=0.4 theta=0.05 K=0: ReT-1=1.6670e-03 (lead 1.6667e-03) ImT=-8.3559e-05 (lead -8.3333e-05)
xi=0.4 theta=0.05 K=1: ReT-1=8.3594e-04 (lead 8.3333e-04) ImT=-1.0425e-07 (lead -1.0417e-07)
xi=0.4 theta=0.05 K=2: ReT-1=6.6781e-04 (lead 6.6667e-04) ImT=-1.0419e-10 (lead -1.0417e-10)
model Omega=1 c=0.5 h=0.02 K=0 xi=0.4: dlnE/dt=-2.6674e-06 (formula -2.6667e-06)
model Omega=1 c=0.5 h=0.02 K=0 xi=-0.05: dlnE/dt=1.9047e-07 (formula 1.9048e-07)
model Omega=1 c=0.5 h=0.02 K=1 xi=0.4: dlnE/dt=-5.3337e-10 (formula -5.3333e-10)
model Omega=1 c=0.5 h=0.02 K=1 xi=-0.05: dlnE/dt=3.8095e-11 (formula 3.8095e-11)
model Omega=1 c=0.5 h=0.02 K=2 xi=0.4: dlnE/dt=-8.5333e-14 (formula -8.5333e-14)
model Omega=1 c=0.5 h=0.02 K=2 xi=-0.05: dlnE/dt=6.0952e-15 (formula 6.0952e-15)
drift exponent, 3 history points: polynomial 2.998, ASPC K=1 5.000
NaCl: R0=4.1967 bohr, k=0.14881 Ha/bohr^2, reduced mass=13.9458 u
wavenumber=531.0 cm^-1, period=62.82 fs
A=0.05 bohr, E_vib=1.8601e-04 Ha, h(40)=1.570 fs, h(80)=0.785 fs
Roothaan Jacobian eigenvalues on path: lam_min=-0.2185, lam_max=0.3579
K=0: omega=0.6667 xi in [0.1877,0.5719] kappa=7.6933e-02 Ha/bohr^2
  W/theta^3: path formula -6.0545e-04 Ha, small-A -6.0423e-04 Ha
  N=40: W=-2.4276e-06 Ha/cycle ratio=1.0345 drift=-3.865e-05 Ha/ps=-1.052e+00 meV/ps max|D-D*|=1.294e-04
  N=80: W=-2.9583e-07 Ha/cycle ratio=1.0086 drift=-4.709e-06 Ha/ps=-1.281e-01 meV/ps max|D-D*|=3.183e-05
  exponents: W 3.037, density error 2.023; extrapolated ratio 0.9999
K=1: omega=0.6000 xi in [0.2689,0.6147] kappa=9.6399e-02 Ha/bohr^2
  W/theta^5: path formula -3.8144e-04 Ha, small-A -3.7856e-04 Ha
  N=40: W=-3.7135e-08 Ha/cycle ratio=1.0180 drift=-5.911e-07 Ha/ps=-1.609e-02 meV/ps max|D-D*|=8.206e-05
  N=80: W=-1.1448e-09 Ha/cycle ratio=1.0043 drift=-1.822e-08 Ha/ps=-4.959e-04 meV/ps max|D-D*|=1.992e-05
  exponents: W 5.020, density error 2.042; extrapolated ratio 0.9998
K=2: omega=0.5714 xi in [0.3037,0.6331] kappa=1.0613e-01 Ha/bohr^2
  W/theta^7: path formula -1.7170e-04 Ha, small-A -1.6671e-04 Ha
  N=40: W=-4.1049e-10 Ha/cycle ratio=1.0132 drift=-6.535e-09 Ha/ps=-1.778e-04 meV/ps max|D-D*|=7.110e-05
  N=80: W=-3.1753e-12 Ha/cycle ratio=1.0032 drift=-5.055e-11 Ha/ps=-1.375e-06 meV/ps max|D-D*|=1.745e-05
  exponents: W 7.014, density error 2.027; extrapolated ratio 0.9998
free MD K=0 N=40: dlnE per period=-1.2795e-02, W/E_vib=-1.3051e-02
\end{verbatim}
